# Evaluating the geminal function $G_m(T,U)$: recurrence, closed forms and error propagation: verification in Python

```python
# G_m(T,U) = int_0^1 t^(2m) exp(-T t^2 + U(1 - t^-2)) dt, m=-1..N (Slater-geminal core integrals)
# Recurrence: 2T G_m = (2m-1) G_{m-1} + 2U G_{m-2} - exp(-T).
# Homogeneous solutions A_m = s^(m+1/2) K_{m+1/2}(z), B_m = (-1)^m s^(m+1/2) I_{m+1/2}(z),
# s = sqrt(U/T), z = 2 sqrt(TU).  Under test: upward amplification <= 6 if T-U >= N+1/2,
# downward <= 3 if U-T >= N+1/2, both fail in between at large N; the factorised scheme
# G_m = alpha_m G_{m+1} + beta_m, d_m beta_m + 2U beta_{m-1} = exp(-T), alpha_m = 2T/d_m,
# with Gauss-Legendre anchors in y=-ln t, has relative error < 1e-12.  Lists over m use index m+1, except d, which uses index m.
import numpy as np, mpmath as mp
from math import sqrt, exp, pi, log1p, log10
from scipy.special import erfcx, erfc
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True
BOHR = pc['Bohr radius'][0]*1e10
HA = pc['Hartree energy in eV'][0]
EPS = np.finfo(float).eps
mp.mp.dps = 30

def gauss01(n):
    """Gauss-Legendre nodes and weights on [0,1] in 30-digit arithmetic"""
    us, ws = [], []
    for x0 in np.polynomial.legendre.leggauss(n)[0]:
        x = mp.mpf(float(x0))
        for it in range(3):
            p0, p1 = mp.mpf(1), x
            for k in range(1, n): p0, p1 = p1, ((2*k+1)*x*p1-k*p0)/(k+1)
            dp = n*(x*p1-p0)/(x*x-1)
            if it < 2: x -= p1/dp
        us.append((1+x)/2); ws.append(1/((1-x*x)*dp*dp))
    return us, ws
GLMP = {n: gauss01(n) for n in (12, 20, 28, 40)}
GL = {n: (np.array([float(a) for a in v[0]]), np.array([float(a) for a in v[1]])) for n, v in GLMP.items()}
xn, wn = np.polynomial.legendre.leggauss(40)
GL['numpy40'] = (0.5*(xn+1), 0.5*wn)
for n, (us, ws) in GLMP.items():
    assert abs(mp.fsum(b*a**(2*n-1) for a, b in zip(us, ws))*2*n-1) < 1e-24

def anchor(m, T, U, alpha=0.0, n=40, D=40.0):
    psi = lambda y: -(2*m+1)*y - (T-U)*np.expm1(-2*y) - 4*U*np.sinh(y)**2
    Y = min((D+T)/(2*m+1), 0.5*log1p((D+T)/U))
    while psi(Y) < -D-1:
        Y -= (psi(Y)+D)/(-(2*m+1) + 2*(T-U)*np.exp(-2*Y) - 4*U*np.sinh(2*Y))
    u, w = GL[n]
    y = Y*u
    return float(Y*np.sum(w*np.exp(psi(y))*(1-alpha*np.exp(-2*y)))), float(Y)

def gm(N, T, U, beta_anchor=True):
    """returns branch, E, g with G_m = exp(E) g[m+1], and a trace"""
    lam = sqrt(U)+sqrt(T); kap = (U-T)/lam; c = sqrt(pi/U)
    up = T-U >= N+0.5
    L = N if up else max(N, 10)
    d = [1+2*sqrt(T*U)]
    for m in range(1, L): d.append(2*m+1+4*T*U/d[-1])
    al = [sqrt(T/U)] + [2*T/x for x in d]
    src = exp(-kap*kap) if up else 1.0
    be = [0.5*c*src*erfcx(lam)] + [0.0]*len(d)
    q, K = -1, 1.0
    while q+1 < L and d[q+1] < 2*U:
        q += 1; K *= 2*U/d[q]
    if K > 10 and beta_anchor:
        be[q+1] = anchor(q, T, U, al[q+1])[0]
        for j in range(q, 0, -1): be[j] = (src-d[j]*be[j+1])/(2*U)
    else:
        q = -1
    for j in range(q+1, L): be[j+1] = (src-2*U*be[j])/d[j]
    g = [0.0]*(L+2)
    if up:
        g[0] = 0.25*c*(erfc(kap)+src*erfcx(lam))
        for i in range(N+1): g[i+1] = (g[i]-be[i])/al[i]
        return 'A', U-2*sqrt(T*U), g, (d, al, be, K, None)
    g[L+1], Y = anchor(L, T, U)
    for i in range(L, 0, -1): g[i] = al[i]*g[i+1]+be[i]
    g[0] = 0.25*c*(erfcx(kap)+erfcx(lam))
    return 'B', -T, g[:N+2], (d, al, be, K, (g[L+1], Y))

def ref(N, T, U):
    """closed forms plus upward recurrence with enough digits to outlast the instability"""
    per = log10(2+(N+1+sqrt(T*U))/T) if T > 0 else log10(2+2*U)
    with mp.workdps(50+int((N+2)*per)):
        t, u = mp.mpf(T), mp.mpf(U)
        ex = lambda x: mp.exp(x*x-t)*mp.erfc(x)
        a, b = ex(mp.sqrt(u)-mp.sqrt(t)), ex(mp.sqrt(u)+mp.sqrt(t))
        G = [mp.sqrt(mp.pi/u)*(a+b)/4]
        if T == 0:
            for m in range(N+1): G.append((1-2*u*G[-1])/(2*m+1))
        else:
            G.append(mp.sqrt(mp.pi/t)*(a-b)/4); e = mp.exp(-t)
            for m in range(1, N+1): G.append(((2*m-1)*G[-1]+2*u*G[-2]-e)/(2*t))
    return G

def definition(m, T, U):
    with mp.workdps(22):
        t_, u = mp.mpf(T), mp.mpf(U)
        lf = lambda t: 2*m*mp.log(t)-t_*t*t+u*(1-1/(t*t))
        t0 = mp.sqrt(u/(u+t_+300))
        pts = [t0**(1-mp.mpf(k)/16) for k in range(17)]
        top = max(lf(p) for p in pts)
        return mp.exp(top)*mp.quad(lambda t: mp.exp(lf(t)-top), pts, method='gauss-legendre')

def scheme_err(N, T, U, G, **kw):
    br, E, g, _ = gm(N, T, U, **kw)
    Ex = -mp.mpf(T) if br == 'B' else mp.mpf(U)-2*mp.sqrt(mp.mpf(T)*U)
    sc = mp.exp(Ex)
    e1 = max(float(abs(mp.mpf(float(g[i]))*sc/G[i]-1)) for i in range(N+2))
    e2 = 0.0
    if E > -650:
        e2 = max([float(abs(mp.mpf(float(g[i]*exp(E)))/G[i]-1)) for i in range(N+2) if G[i] > 1e-300]+[0.0])
    return e1, e2

def run_up(y0, y1, N, T, U, src):
    y = [y0, y1]
    for m in range(1, N+1): y.append(((2*m-1)*y[-1]+2*U*y[-2]-src)/(2*T))
    return y
def run_down(yN1, yN, N, T, U, src):
    y = [yN, yN1]
    for m in range(N, 0, -1): y.append((src+2*T*y[-2]-(2*m-1)*y[-1])/(2*U))
    return y[::-1]
def amps(N, T, U, G):
    t, u, o = mp.mpf(T), mp.mpf(U), mp.mpf(0)
    f = lambda a, b: max(float((abs(a[i])+abs(b[i]))/G[i]) for i in range(N+2))
    return (f(run_up(G[0], o, N, t, u, o), run_up(o, G[1], N, t, u, o)),
            f(run_down(G[N], o, N, t, u, o), run_down(o, G[N+1], N, t, u, o)))
def plain_err(N, T, U, G):
    F = [float(x) for x in G]
    r = lambda y: max(float(abs(mp.mpf(y[i])/G[i]-1)) for i in range(N+2))
    return r(run_up(F[0], F[1], N, T, U, exp(-T))), r(run_down(F[N], F[N+1], N, T, U, exp(-T)))
def A(m, T, U):
    T, U = mp.mpf(T), mp.mpf(U)
    return (U/T)**(mp.mpf(2*m+1)/4)*mp.besselk(m+0.5, 2*mp.sqrt(T*U))
def B(m, T, U):
    T, U = mp.mpf(T), mp.mpf(U)
    return (-1)**(m % 2)*(U/T)**(mp.mpf(2*m+1)/4)*mp.besseli(m+0.5, 2*mp.sqrt(T*U))

# closed forms and recurrence against quadrature of the definition
w = 0.0
for T, U in [(0., .3), (1e-3, 1e-4), (2., 1.), (40., 2.), (2., 40.), (3000., 2950.)]:
    G = ref(9, T, U)
    for m in (-1, 0, 9): w = max(w, float(abs(definition(m, T, U)/G[m+1]-1)))
assert w < 1e-15
print("reference vs quadrature of definition, max rel diff %.1e" % w)

# homogeneous solutions, error propagation, factorisation
assert abs(mp.quad(lambda t: t**6*mp.exp(-2*t*t-1/(t*t)), [0.05, .5, 1, 2, 4, 9])/A(3, 2, 1)-1) < 1e-20
for T, U in [(2., 1.), (30., 3.), (.5, 20.)]:
    N = 12; t, u, o, e = mp.mpf(T), mp.mpf(U), mp.mpf(0), mp.mpf(1)
    a = {m: A(m, T, U) for m in range(-1, N+1)}; b = {m: B(m, T, U) for m in range(-1, N+1)}
    assert abs(run_up(o, e, N, t, u, o)[-1]*(a[0]*b[-1]-b[0]*a[-1])/(a[N]*b[-1]-b[N]*a[-1])-1) < 1e-20
    assert abs(run_down(e, o, N, t, u, o)[0]*(a[N-1]*b[N]-b[N-1]*a[N])/(a[-1]*b[N]-b[-1]*a[N])-1) < 1e-20
    G = ref(N, T, U); br, E, g, (d, al, be, K, _) = gm(N, T, U)
    for m in range(-1, N):
        assert abs(al[m+1]*a[m+1]/a[m]-1) < 1e-13
        bx = G[m+1]-G[m+2]*a[m]/a[m+1]
        assert bx > 0 and abs(float(be[m+1])*exp(E)/bx-1) < 1e-12
        assert G[m+2]/a[m+1] < G[m+1]/a[m]
    for m in range(1, N+1):
        assert a[m]/a[m-1] > (2*m-1+sqrt((2*m-1)**2+16*T*U))/(4*T)
        assert abs(b[m]/b[m-1]) > (sqrt((2*m+1)**2+16*T*U)-2*m-1)/(4*T)
fmin = min(float(ref(N, U+N+.5, U)[-1]/(mp.exp(U)*A(N, U+N+.5, U))) for U in (1e-6, .5, 10., 1e3) for N in (0, 5, 32))
cmin = min(float(abs(B(N, T, T+N+.5)/B(N-1, T, T+N+.5))) for T in (1e-3, 1., 50., 1e3) for N in (0, 5, 32))
assert fmin >= 0.5 and cmin >= 1
print("min f_N on T-U=N+1/2: %.7f ; min |B_N/B_(N-1)| on U-T=N+1/2: %.7f" % (fmin, cmin))
cc = 2*200+1+2*1.-2*2.; lead = float(ref(200, 2., 1.)[-1])*exp(2.)*cc
assert abs(lead-(1-12/cc**2)) < 1e-6
print("large m (m=200,T=2,U=1): e^T G_m (2m+1+2U-2T) = %.7f" % lead)

# grid: accuracy of the scheme and the amplification bounds
Ts = [0., 1e-6, 1e-2, .3, 1., 3., 8., 20., 33., 60., 200., 1e3, 1e4]
Us = [1e-8, 1e-4, 1e-2, .4, 1., 2.7, 6., 15., 40., 150., 1e3, 1e4]
pts = [(T, U) for T in Ts for U in Us]
for U in (1e-8, 1., 50., 5e3):
    for N in (0, 6, 32): pts += [(U+N+.5001, U), (U+N+.4999, U), (U, U+N+.5001)]
rng = np.random.default_rng(1)
for k in range(40):
    U = float(10**rng.uniform(0, 4)); pts.append((float(min(1e4, max(0., U+rng.uniform(-6, 3)*sqrt(U)))), U))
es = ef = au = ad = 0.0; worst = None
for T, U in pts:
    G = ref(32, T, U)
    for N in (0, 6, 32):
        e1, e2 = scheme_err(N, T, U, G)
        if e1 > es: es, worst = e1, (T, U, N)
        ef = max(ef, e2)
        if N > 0 and T > 0 and abs(T-U) >= N+.5:
            x = amps(N, T, U, G)
            if T > U: au = max(au, x[0])
            else: ad = max(ad, x[1])
assert es < 1e-12 and ef < 1e-12 and au <= 6 and ad <= 3
print("grid points %d, N = 0, 6, 32" % len(pts))
print("max rel err scaled g %.1e at T=%.5g U=%.5g N=%d" % ((es,)+worst))
print("max rel err unscaled G (no underflow) %.1e" % ef)
print("max amplification: upward region %.3f, downward region %.3f" % (au, ad))

# three regimes in double precision from correctly rounded starting values
for T, U, good in [(40., 2., (1, 0)), (2., 40., (0, 1)), (2., 1., (0, 0))]:
    N = 24; G = ref(N, T, U); x = amps(N, T, U, G); p = plain_err(N, T, U, G); s = scheme_err(N, T, U, G)[1]
    for k in (0, 1):
        assert p[k] < 10*N*EPS*x[k]
        assert (p[k] < 1e-13) if good[k] else (p[k] > 1e-10)
    print("N=24 T=%g U=%g amp up %.1e down %.1e | err up %.1e down %.1e scheme %.1e" % (T, U, x[0], x[1], p[0], p[1], s))
T, U = 1e-14, 1.
e0 = float(abs(0.25*sqrt(pi/T)*(erfcx(1-sqrt(T))-erfcx(1+sqrt(T)))/ref(0, T, U)[1]-1))
s0 = scheme_err(0, T, U, ref(0, T, U))[0]
assert e0 > 1e-12 and s0 < 1e-13
print("T=1e-14 U=1: closed-form G_0 err %.1e, scheme %.1e" % (e0, s0))
G = ref(24, 1., 30.); na = scheme_err(24, 1., 30., G, beta_anchor=False)[0]; wa = scheme_err(24, 1., 30., G)[0]
assert na > 1e-10 and wa < 1e-13
print("T=1 U=30 N=24: K %.1e, err without beta anchor %.1e, with %.1e" % (gm(24, 1., 30.)[3][3], na, wa))

# anchor: node convergence, and discretisation error separated from the error of the weights
x = ref(10, 10.4, 1e-8)[-1]*mp.exp(mp.mpf(10.4))
ne = [float(abs(anchor(10, 10.4, 1e-8, n=n)[0]/x-1)) for n in (12, 20, 28, 40)]
nn = float(abs(anchor(10, 10.4, 1e-8, n='numpy40')[0]/x-1))
Y = mp.mpf(anchor(10, 10.4, 1e-8)[1]); t, u = mp.mpf(10.4), mp.mpf(1e-8)
disc = float(abs(Y*mp.fsum(b*mp.exp(-21*Y*a+t*(1-mp.exp(-2*Y*a))+u*(1-mp.exp(2*Y*a)))
                           for a, b in zip(*GLMP[40]))/x-1))
werr = max(float(abs(mp.mpf(float(a))/b-1)) for a, b in zip(GL['numpy40'][1], GLMP[40][1]))
print("anchor m=10 T=10.4 U=1e-8, n=12,20,28,40: " + " ".join("%.1e" % v for v in ne))
print("same, n=40: rule in 30 digits %.1e (Y=%.4f), double-precision-built weights %.1e" % (disc, float(Y), nn))
print("max rel error of double-precision-built 40-point weights %.1e" % werr)
assert ne[-1] < 1e-14 and ne[0] > ne[-1]
assert disc < 1e-16 and nn > ne[-1] and werr > 1e-14

# SiH4, RHF/cc-pVDZ, Td bond length; chosen geminal exponent
def silane(r):
    h = r/sqrt(3)
    return gto.M(atom=[('Si', (0, 0, 0)), ('H', (h, h, h)), ('H', (h, -h, -h)), ('H', (-h, h, -h)),
                       ('H', (-h, -h, h))], basis='cc-pvdz', unit='Angstrom', verbose=0)
rs = np.linspace(1.45, 1.53, 5); en = []
for r in rs:
    mf = scf.RHF(silane(r)); mf.chkfile = None; mf.conv_tol = 1e-10
    en.append(mf.kernel()); assert mf.converged
rt = np.roots(np.polyder(np.polyfit(rs-1.49, en, 4)))
r0 = 1.49+float(min(rt, key=abs).real); assert rs[0] < r0 < rs[-1]
mol = silane(r0); zA = 2.0; zeta = zA*BOHR
print("SiH4 RHF/cc-pVDZ r(Si-H) = %.4f A ; zeta = %.2f 1/A" % (r0, zA))
prim = sorted({(mol.bas_atom(i), mol.bas_angular(i), float(a)) for i in range(mol.nbas) for a in mol.bas_exp(i)})
ex = np.array([p[2] for p in prim]); ll = np.array([p[1] for p in prim])
xyz = mol.atom_coords()[[p[0] for p in prim]]
i, j = np.triu_indices(len(prim))
pe = ex[i]+ex[j]; pl = ll[i]+ll[j]; P = (ex[i, None]*xyz[i]+ex[j, None]*xyz[j])/pe[:, None]
i, j = np.triu_indices(len(pe))
rho = pe[i]*pe[j]/(pe[i]+pe[j]); Tq = rho*((P[i]-P[j])**2).sum(1); Uq = zeta**2/(4*rho); Nq = pl[i]+pl[j]
fu, fd = np.mean(Tq-Uq >= Nq+.5), np.mean(Uq-Tq >= Nq+.5)
print("primitive shells %d, quartets %d, N max %d" % (len(prim), len(Tq), Nq.max()))
print("T max %.1f, U min %.2e, U max %.3f" % (Tq.max(), Uq.min(), Uq.max()))
print("fractions: upward-safe %.4f, downward-safe %.4f, band %.4f" % (fu, fd, 1-fu-fd))
eq = 0.0
for k in rng.integers(0, len(Tq), 40):
    N, T, U = int(Nq[k]), float(Tq[k]), float(Uq[k])
    eq = max(eq, scheme_err(N, T, U, ref(N, T, U))[1])
assert eq < 1e-12
print("40 random quartets, max rel err %.1e" % eq)
ad_ = [p[2] for p in prim if p[0] == 0 and p[1] == 2][0]
ah = min(p[2] for p in prim if p[0] == 1 and p[1] == 0)
p_, q_ = 2*ad_, ad_+ah; R = ah/q_*r0/BOHR; rh = p_*q_/(p_+q_)
T, U, N = rh*R*R, zeta**2/(4*rh), 6
print("exponents Si d %.5f, H s %.5f A^-2" % (ad_/BOHR**2, ah/BOHR**2))
print("p %.5f q %.5f rho %.5f A^-2 ; R %.5f A" % (p_/BOHR**2, q_/BOHR**2, rh/BOHR**2, R*BOHR))
br, E, g, (d, al, be, K, an) = gm(N, T, U); G = ref(N, T, U)
print("T %.8f U %.8f N %d branch %s K %.4f" % (T, U, N, br, K))
print("exp(-T) %.10f ; anchor Y %.4f, e^T G_10 %.12f" % (exp(-T), an[1], an[0]))
print("m=-1 alpha %.8f e^T beta %.10f G %.12f" % (al[0], be[0], g[0]*exp(E)))
for m in range(10):
    tail = " G %.12f" % (g[m+1]*exp(E)) if m <= N else ""
    print("m=%d d %.8f alpha %.8f e^T beta %.10f%s" % (m, d[m], al[m+1], be[m+1], tail))
x = amps(N, T, U, G); p = plain_err(N, T, U, G); s = scheme_err(N, T, U, G)[1]
assert s < 1e-13 and x[0]*EPS > 1e-12 and p[0] < 10*N*EPS*x[0] and p[1] < 10*N*EPS*x[1]
print("amp up %.2e down %.2e | err up %.1e down %.1e scheme %.1e" % (x[0], x[1], p[0], p[1], s))
ker = lambda r: sqrt(rh/pi)/R*(exp(-rh*(r-R)**2)-exp(-rh*(r+R)**2))*exp(-zeta*r)
yq = quad(ker, 0, 20, epsabs=1e-14, epsrel=1e-13)[0]
sq = quad(lambda r: r*ker(r), 0, 20, epsabs=1e-14, epsrel=1e-13)[0]
yg = 2*sqrt(rh/pi)*g[1]*exp(E); sg = zeta/sqrt(pi*rh)*(g[0]-g[1])*exp(E)
assert abs(yq/yg-1) < 1e-11 and abs(sq/sg-1) < 1e-11
print("Yukawa s-integral %.8f eV (= %.10f hartree), radial quadrature %.8f eV" % (yg*HA, yg, yq*HA))
print("Slater s-integral %.10f, radial quadrature %.10f (dimensionless)" % (sg, sq))
print("tests ok")
```

Output:

```
reference vs quadrature of definition, max rel diff 1.3e-22
min f_N on T-U=N+1/2: 0.5000007 ; min |B_N/B_(N-1)| on U-T=N+1/2: 1.0000009
large m (m=200,T=2,U=1): e^T G_m (2m+1+2U-2T) = 0.9999248
grid points 232, N = 0, 6, 32
max rel err scaled g 1.0e-14 at T=33 U=0.0001 N=32
max rel err unscaled G (no underflow) 7.3e-14
max amplification: upward region 1.984, downward region 1.000
N=24 T=40 U=2 amp up 1.0e+00 down 2.1e+12 | err up 6.5e-16 down 1.8e-04 scheme 1.3e-15
N=24 T=2 U=40 amp up 4.6e+22 down 1.0e+00 | err up 6.5e+06 down 3.5e-16 scheme 3.3e-16
N=24 T=2 U=1 amp up 1.7e+18 down 2.0e+22 | err up 7.2e+01 down 1.6e+06 scheme 2.9e-16
T=1e-14 U=1: closed-form G_0 err 2.7e-09, scheme 1.4e-15
T=1 U=30 N=24: K 2.4e+08, err without beta anchor 2.7e-08, with 3.6e-16
anchor m=10 T=10.4 U=1e-8, n=12,20,28,40: 2.4e-05 5.7e-11 1.3e-16 2.8e-16
same, n=40: rule in 30 digits 9.1e-19 (Y=2.4000), double-precision-built weights 1.6e-14
max rel error of double-precision-built 40-point weights 7.0e-13
SiH4 RHF/cc-pVDZ r(Si-H) = 1.4862 A ; zeta = 2.00 1/A
primitive shells 41, quartets 371091, N max 8
T max 273.7, U min 3.55e-06, U max 3.194
fractions: upward-safe 0.5537, downward-safe 0.0118, band 0.4345
40 random quartets, max rel err 8.9e-16
exponents Si d 0.98204, H s 0.43567 A^-2
p 1.96409 q 1.41771 rho 0.82338 A^-2 ; R 0.45672 A
T 0.17175096 U 1.21450428 N 6 branch B K 1.2694
exp(-T) 0.8421888859 ; anchor Y 1.2700, e^T G_10 0.042850393262
m=-1 alpha 0.37605387 e^T beta 0.2564567435 G 0.287745316989
m=0 d 1.91343807 alpha 0.17952079 e^T beta 0.1970611872 G 0.190824516385
m=1 d 3.43605754 alpha 0.09996978 e^T beta 0.1517252504 G 0.138489665874
m=2 d 5.24282745 alpha 0.06551845 e^T beta 0.1204422756 G 0.107115831817
m=3 d 7.15914487 alpha 0.04798086 e^T beta 0.0988169251 G 0.086703608305
m=4 d 9.11654592 alpha 0.03767895 e^T beta 0.0833619280 G 0.072551686932
m=5 d 11.09152250 alpha 0.03096977 e^T beta 0.0719029479 G 0.062241580921
m=6 d 13.07522584 alpha 0.02627120 e^T beta 0.0631229728 G 0.054431056034
m=7 d 15.06381298 alpha 0.02280312 e^T beta 0.0562058066
m=8 d 17.05538897 alpha 0.02014037 e^T beta 0.0506277292
m=9 d 19.04892114 alpha 0.01803262 e^T beta 0.0460406553
amp up 1.20e+08 down 4.80e+01 | err up 4.0e-09 down 5.6e-15 scheme 2.2e-16
Yukawa s-integral 2.81346492 eV (= 0.1033929290 hartree), radial quadrature 2.81346492 eV
Slater s-integral 0.1205234559, radial quadrature 0.1205234559 (dimensionless)
tests ok
```
